# Inverse-square-root growth flux at the edge of an inert mask

## One edge and nothing else

Let a flat surface fill the plane $y=0$, with vapour above it. To the right of a straight edge lies a window on which every arriving molecule is incorporated; to the left lies a mask on which none is. The vapour is dilute and at rest, does not react in the gas, and diffuses with constant $D$. In the steady state its number density $n$ obeys

$$\nabla^2 n=0,\qquad n=0\ \text{(window)},\qquad \frac{\partial n}{\partial y}=0\ \text{(mask)}.$$

The flux into the surface, counted positive downwards, is $j=D\,\partial n/\partial y$ at $y=0$. The growth rate is $j$ times the solid volume per incorporated atom.

Put the origin at the edge, let $s$ be the distance into the window, and write $z=s+iy=re^{i\theta}$, so that $\theta=0$ on the window and $\theta=\pi$ on the mask. The square root $\sqrt z=\sqrt r\,e^{i\theta/2}$ folds the upper half-plane into a quadrant: the window becomes its floor and the mask its vertical wall. In a quadrant the problem is trivial, because a density proportional to height vanishes on the floor and has no gradient into the wall. Hence

$$n=B\,\mathrm{Im}\sqrt z=B\sqrt r\,\sin(\theta/2).$$

The imaginary part of an analytic function is harmonic, so this is a solution. On the window $\partial n/\partial y=(1/r)\,\partial n/\partial\theta$, which gives

$$j(s)=\frac{D}{s}\cdot\frac{B\sqrt s}{2}\cos 0=\frac{DB}{2\sqrt s}.$$

The quadrant's floor receives a uniform flux per length of $v=\sqrt s$. Since $dv=ds/(2\sqrt s)$, a strip of real window near the edge corresponds to a disproportionately long strip of floor. Molecules that reach the mask are not consumed and diffuse on, and the nearest sink is the window's rim.

This solution has no outer boundary and an arbitrary $B$. Two questions remain: does the law survive in any surroundings, and what sets its strength? The two derivations below both reach

$$j(s)=\frac{A}{\sqrt s}\,[1+O(s)],\qquad A>0.$$

## First derivation: expansion about the edge

Consider a half-disc $r<R$ about the edge that contains no other edge. Outside it the surroundings may be anything. Assume that $n$ is bounded and positive in the gas.

Products $R(r)\Theta(\theta)$ satisfy Laplace's equation if $\Theta''=-\mu^2\Theta$. The condition $\Theta(0)=0$ selects $\sin\mu\theta$, and $\Theta'(\pi)=0$ requires $\cos\mu\pi=0$, so

$$\mu_m=m+\tfrac12,\qquad m=0,1,2,\dots$$

Zero or negative $\mu^2$ would give $\theta$ or a hyperbolic sine, whose slope at $\theta=\pi$ is not zero. These sines form the complete orthogonal set of this angular problem, with norm

$$\int_0^\pi\sin^2\mu_m\theta\,d\theta=\frac{\pi}{2}-\frac{\sin2\pi\mu_m}{4\mu_m}=\frac{\pi}{2},$$

since $2\mu_m$ is an integer. The density at radius $r$ therefore has the components

$$b_m(r)=\frac2\pi\int_0^\pi n(r,\theta)\sin\mu_m\theta\,d\theta .$$

Multiply Laplace's equation, $r\,\partial_r(r\,\partial_r n)+\partial_\theta^2n=0$, by the sine and integrate over $\theta$. Two integrations by parts move the angular derivatives onto the sine. The boundary terms vanish because $n$ and the sine obey the same conditions. The result is

$$r(rb_m')'=\mu_m^2b_m\quad\Rightarrow\quad b_m=B_mr^{\mu_m}+C_mr^{-\mu_m}.$$

A bounded $n$ has bounded $b_m$, so $C_m=0$. Then

$$n=\sum_{m\ge0}B_mr^{m+1/2}\sin\big[(m+\tfrac12)\theta\big],$$

$$j(s)=D\sum_{m\ge0}(m+\tfrac12)B_ms^{m-1/2}=\frac{DB_0}{2\sqrt s}\left[1+\frac{3B_1}{B_0}s+\dots\right].$$

Thus $A=DB_0/2$. The law would be empty if $B_0$ could vanish, but setting $m=0$ in the definition of $b_m$ gives

$$B_0=\frac{2}{\pi\sqrt r}\int_0^\pi n(r,\theta)\sin\frac\theta2\,d\theta .$$

Both factors in the integrand are positive for $0<\theta<\pi$, so $B_0>0$. No arrangement of distant sources and sinks can switch the singularity off while vapour is present and the boundary conditions hold.

The divergence is integrable. The amount deposited per unit time and edge length within $s$ of the edge is

$$\int_0^s\frac{A}{\sqrt{s'}}\,ds'=2A\sqrt s .$$

## Second derivation: the whole field of a striped surface

Now specify the surroundings. Mask stripes of width $2a$ repeat with period $p$, separated by windows of width $w=p-2a$. Let $x$ be measured from a mask centre, and redefine $z=x+iy$. Let $F$ be the flux averaged over the whole plane, and let

$$u=\frac{\pi z}{p},\qquad \alpha=\frac{\pi a}{p}.$$

Seek $n=(F/D)\,\mathrm{Im}\,W(z)$ with $W=U+iV$ analytic. The Cauchy–Riemann relations give $W'=V_y+iV_x$. On a window $V=0$, so $V_x=0$ and $W'$ is real. On a mask $V_y=0$ and $W'$ is imaginary. Hence $W'^2$ must be positive on windows and negative on masks; far above it must tend to 1, because there $D\,\partial n/\partial y=F$. A periodic function with these properties is

$$W'^2=\frac{\sin^2u}{\sin^2u-\sin^2\alpha}=\frac{\sin^2u}{\cos^2\alpha-\cos^2u}.$$

To integrate its root, set $g=\cos u/\cos\alpha$. Since $d(\arccos g)/du=-g'/\sqrt{1-g^2}$ and $g'=-\sin u/\cos\alpha$,

$$\frac{d}{du}\arccos g=\frac{\sin u}{\sqrt{\cos^2\alpha-\cos^2u}} .$$

The factor $dz/du=p/\pi$ then gives

$$n=\frac FD\,\frac p\pi\left|\mathrm{Im}\arccos\frac{\cos(\pi z/p)}{\cos\alpha}\right|.$$

On a window $|g|\le1$, the arccosine is real and $n=0$. On a mask $|g|>1$ and $n=(F/D)(p/\pi)\,\mathrm{arccosh}|g|$, with $W'$ imaginary as required. On the vertical lines above mask and window centres $W'$ is real, so $V_x=0$ and the mirror-image pieces join smoothly.

The solution is unique among fields of period $p$ that, over any finite height, are bounded and have finite $\int|\nabla n|^2$ per period, and whose vertical gradient far above tends to the same $F/D$. Let $d$ be the difference of two such fields. Far above, $d$ tends to a constant and its gradient decays exponentially. Green's identity turns $\int|\nabla d|^2$ into boundary terms, which vanish on the surface, by periodicity, and far above. Small arcs about the edges also drop out: if $r^2\int|\nabla d|^2d\theta$ stayed above a positive constant as $r\to0$, the integral of $|\nabla d|^2$ would diverge like $\int dr/r$, so it tends to zero along some sequence of radii. Then $d$ is constant, and the window makes it zero.

The window flux, $F$ times the real $W'$, is

$$j=F\,\frac{\sin(\pi x/p)}{\sqrt{\cos^2\alpha-\cos^2(\pi x/p)}} .$$

Its integral over one window is $F(p/\pi)[\arccos g]$ between $g=1$ and $g=-1$, which equals $Fp$: the window collects the supply of the whole period.

Put $x=a+s$ and $\epsilon=\pi s/p$. The identity $\sin^2u-\sin^2\alpha=\sin(u-\alpha)\sin(u+\alpha)$ gives

$$j=F\frac{\sin(\alpha+\epsilon)}{\sqrt{\sin\epsilon\,\sin(2\alpha+\epsilon)}} .$$

For small $\epsilon$ the leading term is $F\sin\alpha/\sqrt{2\epsilon\sin\alpha\cos\alpha}=F\sqrt{\tan\alpha/2\epsilon}$, so

$$j\simeq\frac A{\sqrt s},\qquad A=F\sqrt{\frac{p\tan\alpha}{2\pi}} .$$

At next order the numerator contributes $\epsilon\cot\alpha$ and the denominator $-\tfrac12\epsilon\cot2\alpha$, while $\sin\epsilon/\epsilon$ differs from 1 only at order $\epsilon^2$. With $\cot2\alpha=(\cot\alpha-\tan\alpha)/2$, the correction factor is

$$1+\frac{\pi s}{p}\left(\tfrac34\cot\alpha+\tfrac14\tan\alpha\right).$$

Two limits show what feeds the edge, both at fixed $F$. For a lone mask, $a\ll p$, $\tan\alpha\simeq\pi a/p$ and $A\to F\sqrt{a/2}$: the wider the mask, the stronger the edge. For a narrow window, $w\ll p$, $\tan\alpha=\cot(\pi w/2p)\simeq2p/(\pi w)$ and $A\to Fp/(\pi\sqrt w)$: the supply of a whole period crowds into the window.

The reservoir fixes $F$. Far above the surface $|\cos u|\simeq\tfrac12e^{\pi y/p}$, and for large $|g|$ the imaginary part of the arccosine has magnitude $\ln2|g|$. Therefore

$$n\to\frac FD(y+\delta),\qquad \delta=\frac p\pi\ln\frac1{\cos\alpha}.$$

A density $n_0$ held at height $H$ gives $F=Dn_0/(H+\delta)$, up to terms exponentially small in $H/p$. The masks act as an extra thickness $\delta$ of gas.

## What each derivation assumes

The first derivation needs a straight edge with no variation of the field along it, coplanar surfaces, a bounded positive density and a half-disc free of other edges. It proves that the exponent is $-1/2$ and that $A>0$ for any surroundings, but expresses $A$ through a density that is still unknown. The second needs periodic stripes and a uniform distant supply, and in return gives $A$ and the range of the law. They meet in $B_0=2A/D$.

The first also shows what coplanarity does. If the gas fills an angle $\beta$ between window and mask instead of $\pi$, the condition on $\mu$ becomes $\cos\mu\beta=0$. The lowest power is $\mu=\pi/2\beta$ and the flux varies as $s^{\pi/2\beta-1}$. A mask wall standing upright on the window, $\beta=\pi/2$, gives a finite edge flux; $\beta=3\pi/2$ gives $s^{-2/3}$.

Both derivations assume perfect absorption, which must fail close to the edge, since no surface can take up an unlimited flux from a finite density.

## Finite uptake removes the divergence

Let the window take up vapour at the rate $kn$, so that

$$\frac{\partial n}{\partial y}=\frac n\ell,\qquad \ell=\frac Dk .$$

Suppose $\ell$ is much smaller than the stripe widths. At distances $r$ between the two scales the field is still $B_0\sqrt r\sin(\theta/2)$. The edge value follows from an identity valid for any harmonic $n$, with the repeated index $i$ summed over $x$ and $y$:

$$\partial_i\left(n_xn_i-\tfrac12\delta_{xi}|\nabla n|^2\right)=n_{xi}n_i+n_x\nabla^2n-n_in_{ix}=0 .$$

Integrate it over a half-disc of radius $r\gg\ell$ about the edge; the outward flux of the bracket must vanish. On the arc, $n_x=-\tfrac12B_0r^{-1/2}\sin(\theta/2)$, $n_r=\tfrac12B_0r^{-1/2}\sin(\theta/2)$ and $|\nabla n|^2=B_0^2/4r$. The integrand times $r$ is

$$-\frac{B_0^2}4\sin^2\frac\theta2-\frac{B_0^2}8\cos\theta=-\frac{B_0^2}8,$$

because $2\sin^2(\theta/2)=1-\cos\theta$. The arc contributes $-\pi B_0^2/8$. Along the surface the outward normal is $-y$, so the contribution is $-\int n_xn_y\,dx$. It vanishes on the mask. On the window it is

$$-\int_0^r\frac{n\,n_x}{\ell}\,ds=\frac{n(0)^2-n(r)^2}{2\ell}.$$

Here $n(r)\simeq\ell B_0/(2\sqrt r)$, so $n(r)^2/\ell$ vanishes for $r\gg\ell$. At the edge itself the normal gradient jumps by the finite amount $n(0)/\ell$, which makes the gradient grow only logarithmically, and a small arc there contributes nothing. Hence $n(0)^2/2\ell=\pi B_0^2/8$, and

$$n(0)=\frac{B_0}{2}\sqrt{\pi\ell},\qquad j(0)=\frac{Dn(0)}\ell=A\sqrt{\frac\pi\ell}.$$

The inverse-square-root law is thus an intermediate one, for $\ell\ll s\ll$ stripe widths. A numerical solution with $2a=w=400$ µm gives edge fluxes of 1.0094, 1.0013 and 1.0003 times this formula for $\ell=1$, 0.1 and 0.01 µm.

Kinetic theory estimates $k$. Near the wall take a Maxwell distribution with a small correction linear in the velocity towards the wall. The Maxwell part strikes the wall at the rate $n\bar v/4$, with $\bar v$ the mean speed. The correction carries the whole net flux $j$, half of it in molecules moving towards the wall. If a fraction $\gamma$ sticks, $j=\gamma(n\bar v/4+j/2)$, and

$$k=\frac{\gamma}{1-\gamma/2}\,\frac{\bar v}4 .$$

With the transport mean free path $\lambda=3D/\bar v$, even $\gamma=1$ leaves $\ell=2\lambda/3$. For $\gamma$ near 1 this is an estimate, since the correction is then not small, and diffusion theory itself fails for $s\lesssim\lambda$.

Migration on the crystal blunts the edge too. Let adatoms travel a typical length $L$ before incorporation and let none cross the edge. The growth flux $g$ then obeys $g-L^2g''=j$ with $g'(0)=0$. Multiply by $e^{-s/L}$ and integrate by parts twice: the integrals of $g$ cancel, and the left side leaves $Lg(0)$. With $j=A/\sqrt s$,

$$g(0)=\frac1L\int_0^\infty\frac A{\sqrt s}e^{-s/L}ds=A\sqrt{\frac\pi L}.$$

## Gallium arsenide stripes at atmospheric pressure

Take selective-area metal-organic growth of GaAs in hydrogen, with rough typical values: 900 K, 760 Torr, $D=2.5$ cm²/s and a gallium carrier of 85 u. Masks and windows are each 400 µm wide, so $p=800$ µm and $\alpha=\pi/4$; $H=5000$ µm. The plane-averaged rate, held at 2 µm/h throughout, stands for $F$. Then

$$A=2\sqrt{\frac{800\times1}{2\pi}}=2\times11.28=22.6\ \text{(µm/h) µm}^{1/2}.$$

The masks add $\delta=88$ µm to the diffusion path. With four Ga atoms per cubic cell of edge 0.565 nm, $F=1.23\times10^{15}$ cm⁻²s⁻¹, and

$$n_0=\frac{F(H+\delta)}D=\frac{1.23\times10^{15}\times0.509}{2.5}=2.5\times10^{14}\ \text{cm}^{-3},$$

or 0.023 Torr, so the vapour is dilute.

The mean speed of 473 m/s gives $\lambda=1.6$ µm. Sticking of 1 and 0.1 gives $\ell=1.1$ and 20 µm. Growth rates in µm/h are:

| $s$ (µm) | $A/\sqrt s$ | ideal | $\gamma=1$ | $\gamma=0.1$ |
|---|---|---|---|---|
| 1 | 22.6 | 22.7 | 22.1 | 9.3 |
| 3 | 13.0 | 13.2 | 14.1 | 8.5 |
| 10 | 7.1 | 7.4 | 7.8 | 6.9 |
| 30 | 4.1 | 4.6 | 4.7 | 5.1 |
| 100 | 2.3 | 3.1 | 3.1 | 3.5 |

The ideal profile exceeds the leading law by 10% at 26 µm. The correction factor, here $1+\pi s/p$, predicts $0.1\times800/\pi=25$ µm.

With $\gamma=1$ the computed rates at 1, 3 and 10 µm lie within about 10% of the leading law, though the first of these points is closer to the edge than $\lambda$, where diffusion theory is not reliable. Beyond the first micrometres they exceed the ideal ones: the total deposit is fixed, so what the edge fails to collect lands further in. This excess peaks at about 7% near 4 µm; beyond that it shrinks with $s$ and so steepens the profile. The mean exponent between 5 and 20 µm is $-0.48$, against $-0.46$ for the ideal absorber, so its closeness to $-0.5$ is no sign of better absorption.

With $\gamma=0.1$ the mean exponent is $-0.23$ and the law is lost, although the rate at 10 µm happens to lie near the ideal one, because the two profiles cross between 10 and 30 µm. The edge rate is 10.0 µm/h; the small-$\ell$ formula gives 8.9, since 20 µm is not very small beside the stripes.

Where the effective uptake length is tens of micrometres or more, as is often the case for group-III species, the column $\gamma=0.1$ is the nearer guide, and perfect absorption is a poor assumption near the edge. It overstates the rate at 3 µm by a factor of 1.5 for $\ell=20$ µm and by 2.0 for $\ell=50$ µm. Even for $\gamma=1$ the computed edge rate of 39 µm/h belongs to a region thinner than $\lambda$ and is no prediction. A migration length of roughly 1 µm would by itself cap the edge at 40 µm/h.

Coplanarity also limits the run. In 6 minutes the mean window film is 0.40 µm, but at $\gamma=1$ the model piles up 3.9 µm at the edge, which is no longer a flat surface on the scale of micrometres. A run of 30 s would leave a twelfth of that, 0.33 µm.

The other neglected effects that were sized are smaller. A near-wall shear of 40 s⁻¹ gives a Peclet number of 0.10 over one period. A drop of 600 K across $H$ changes $D$ by about 3% over the height $p/2\pi$ in which the stripe pattern fades. For a linear temperature drop, $D\propto T^{1.75}$ and a flux driven by the gradient of the mole fraction, the $n_0$ needed at the cold top for a given $F$ would be about four times larger, mainly because the gas there is three times denser. The value above therefore gives only the order of magnitude. At fixed $F$ the drop hardly alters the profile. The stripe pattern in the gas settles within about $p^2/D=2.6$ ms. The slowest disturbance of the whole column up to $H$ decays with the time constant $H^2/(\pi^2D)\approx10$ ms, so about 40 ms after the vapour is switched on the flux is within 5% of its steady value, if the column is at 900 K throughout. With the 600 K drop the colder gas diffuses more slowly and these two times become about 25 and 90 ms. All are short beside even a 30 s run. Gas reactions, thermal diffusion, crystal facets and migration of adsorbed species from the mask across the edge, which would add to the edge rate rather than blunt it, are left out and have not been sized. The numerical output lists the remaining values.

## Computed values

```
temperature 900 K, pressure 760 Torr
diffusivity D = 2.5 cm2/s, carrier mass 85 u
mask 2a = 400 um, window w = 400 um, period 800 um
reservoir height H = 5000 um, lattice 0.565 nm
plane-averaged rate = 2.00 um/h
window-averaged rate = 4.00 um/h
edge coefficient A/F = 11.284 um^0.5
edge coefficient A = 22.57 (um/h) um^0.5
supply offset delta = 88.3 um
Ga flux F = 1.232e+15 per cm2 s
reservoir density n0 = 2.508e+14 per cm3
reservoir partial pressure = 0.0234 Torr
density at mask centre / n0 = 0.0441
leading law 10% low at s = 25.9 um
leading-law share of half-window deposit in 10 um = 0.178
mean thermal speed = 473 m/s
transport mean free path = 1.58 um
sticking 1.0: k = 236.7 m/s, ell = 1.06 um
  edge rate solved 39.31, small-ell law 38.92 um/h
  reaches 90% of ideal rate at s = 0.6 um
sticking 0.1: k = 12.5 m/s, ell = 20.06 um
  edge rate solved 10.00, small-ell law 8.93 um/h
  reaches 90% of ideal rate at s = 8.7 um
s (um): leading, ideal, sticking 1.0, sticking 0.1 (um/h)
      1:  22.57  22.66  22.14   9.33
      3:  13.03  13.18  14.11   8.52
     10:   7.14   7.41   7.82   6.94
     30:   4.12   4.60   4.72   5.07
    100:   2.26   3.11   3.14   3.45
    199:   1.60   2.83   2.85   3.10
mean exponent from 5 to 20 um: ideal -0.460
  sticking 1.0: -0.484, sticking 0.1: -0.231
surface migration length (rough) = 1.0 um
  edge rate it alone allows = 40.00 um/h
shear 40 per s: Peclet number = 0.102
temperature drop 600 K over H; over p/2pi 15.3 K
  change of D for D ~ T^1.75 = 3.0 %
diffusion settling time p^2/D = 2.56 ms
run 6 min: mean window film 0.40 um
  edge film at sticking 1.0 = 3.93 um
check: exponent at edge from solver = -0.4998
check: worst profile deviation = 1.4e-13
check: edge rate / small-ell law at ell = 1, 0.1, 0.01 um:
  1.0094 1.0013 1.0003
```
